# Spectral asymmetry and baryon number of the hedgehog chiral bag

## Problem

Massless quarks of two flavours move freely inside a ball of radius $R$, with $H=\boldsymbol\alpha\cdot\mathbf p$. Outside there is a classical field $U=e^{iF(r)\boldsymbol\tau\cdot\mathbf n}$, where $\mathbf n=\mathbf r/r$, $F(R)=\theta$ and $F(\infty)=0$. At the surface

$$-i\boldsymbol\gamma\cdot\mathbf n\,\psi=e^{i\theta\gamma_5\boldsymbol\tau\cdot\mathbf n}\psi,\qquad \boldsymbol\gamma=\beta\boldsymbol\alpha .$$

Take $|\theta|<\pi/2$ and $\hbar=c=R=1$. Define

$$\eta(t)=\sum_E \mathrm{sign}(E)\,e^{-t|E|},\qquad B_{\rm vac}=-\tfrac12\,\eta(0^+).$$

The second definition follows from the antisymmetrized charge $\frac12\int[\psi^\dagger,\psi]$, which counts $+\frac12$ for a filled level and $-\frac12$ for an empty one, when the negative levels are filled. All charges are quark numbers per colour. With $N$ colours and baryon number $1/N$ per quark, they are also baryon numbers.

1. Find the level condition.
2. Find $B_{\rm vac}$.
3. Find the baryon number of the exterior field, with its sign, and add the two.

## Hints

**For 1.** Grand spin $\mathbf K=\mathbf L+\frac12\boldsymbol\sigma+\frac12\boldsymbol\tau$ is conserved. Write each chirality as a part with $l=K$ plus $\boldsymbol\sigma\cdot\mathbf n$ times another such part.

**For 2.** Turn the sum over levels into an integral along the imaginary energy axis. Treat $K=0$ separately. For $K\ge1$, compare the limit $t\to0$ of one sector with that of the sum over sectors.

**For 3.** The boundary condition is the limit of a large exterior mass term. The same term fixes the sign of the exterior charge.

## Solution

### The boundary condition

Let the exterior Hamiltonian be $\boldsymbol\alpha\cdot\mathbf p+\beta MU_5$, with $U_5=e^{iF\gamma_5\boldsymbol\tau\cdot\mathbf n}$. For large $M$ the wave function falls as $e^{-M(r-R)}$. The terms of order $M$ give $i\boldsymbol\alpha\cdot\mathbf n\psi+\beta U_5\psi=0$, and multiplication by $\beta$ gives the stated condition.

Use the chiral basis $\gamma_5=\mathrm{diag}(1,-1)$, $\boldsymbol\alpha=\mathrm{diag}(\boldsymbol\sigma,-\boldsymbol\sigma)$, with $\beta$ exchanging $\psi_R$ and $\psi_L$. Write $\sigma_n=\boldsymbol\sigma\cdot\mathbf n$, $\tau_n=\boldsymbol\tau\cdot\mathbf n$, $c=\cos\theta$, $s=\sin\theta$. The upper row reads $i\sigma_n\psi_L=e^{i\theta\tau_n}\psi_R$, so

$$\psi_L=-i\sigma_n(c+is\tau_n)\psi_R=-ic\,\sigma_n\psi_R+sX\psi_R,\qquad X=\sigma_n\tau_n .$$

The lower row says the same. The map from $\psi_R$ to $\psi_L$ is unitary and commutes with $\sigma_n$, so $\phi_R^\dagger\sigma_n\psi_R-\phi_L^\dagger\sigma_n\psi_L=0$ at the surface for any two allowed states. The condition leaves $\psi_R$ free and fixes $\psi_L$, half of the eight components, so no further condition is needed. Hence $H$ is self-adjoint and its levels are real.

### Angular states

For $K\ge1$ there are two multiplets with $l=K$: $A$ with $j=K+\frac12$ and $B$ with $j=K-\frac12$. On them $\boldsymbol\sigma\cdot\mathbf L$ equals $K$ and $-(K+1)$.

The operator $X$ is diagonal in the total spin of $\boldsymbol\sigma$ and $\boldsymbol\tau$:

- On the singlet $\boldsymbol\tau=-\boldsymbol\sigma$, so $X=-1$.
- The triplet state with $l=K$ is the vector harmonic $\mathbf LY_K$, which is perpendicular to $\mathbf n$. Its total spin projection on $\mathbf n$ is therefore $\pm1$, so $(\sigma_n+\tau_n)^2=2+2X=4$ and $X=+1$.

Let $p$ be the weight of $A$ in the singlet state. The mean of $\boldsymbol\sigma\cdot\mathbf L$ vanishes in a spin singlet, so $pK-(1-p)(K+1)=0$ and $p=(K+1)/(2K+1)$. Since $X=1-2|{\rm singlet}\rangle\langle{\rm singlet}|$,

$$X_{AA}=1-2p=-\kappa,\quad X_{BB}=\kappa,\quad |X_{AB}|^2=1-\kappa^2,\quad \kappa=\frac1{2K+1}.$$

### Radial functions and the level condition

Use $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_n(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$ and the spherical Bessel relations

$$j_K'-\frac Kz j_K=-j_{K+1},\qquad j_K'+\frac{K+1}z j_K=j_{K-1}.$$

The equation $\boldsymbol\sigma\cdot\mathbf p\,\psi_R=E\psi_R$ has the regular solutions

$$j_K(Er)A+i\,j_{K+1}(Er)\sigma_nA,\qquad j_K(Er)B-i\,j_{K-1}(Er)\sigma_nB .$$

For $\psi_L$ the equation has $-E$ on the right, which reverses the second terms. At $r=1$, with $z=E$, let $D_1=\mathrm{diag}(j_{K+1},-j_{K-1})$ and let $v,v'$ be the coefficient vectors:

$$\psi_R=j_Kv+i\sigma_nD_1v,\qquad \psi_L=j_Kv'-i\sigma_nD_1v'.$$

The parts of the boundary condition without and with $\sigma_n$ are

$$j_Kv'=cD_1v+sXj_Kv,\qquad D_1v'=cj_Kv-sXD_1v .$$

Parity exchanges $v$ and $v'$ up to a common sign, so $v'=Pv$ with $P=\pm1$. The equations become $(P-sX)j_Kv=cD_1v$ and $(P+sX)D_1v=cj_Kv$. They are equivalent, because $(P+sX)(P-sX)=1-s^2=c^2\neq0$. The first has a solution if $\det[cD_1-(P-sX)j_K]=0$:

$$(cj_{K+1}-Pj_K-s\kappa j_K)(-cj_{K-1}-Pj_K+s\kappa j_K)-s^2(1-\kappa^2)j_K^2=0 .$$

The terms in $j_K^2$ sum to $1-s^2\kappa^2-s^2(1-\kappa^2)=c^2$. The cross terms are $cPj_K(j_{K-1}-j_{K+1})+cs\kappa j_K(j_{K-1}+j_{K+1})$, and $\kappa(j_{K-1}+j_{K+1})=j_K/z$. Division by $c$ gives

$$F_P(z)=c\,(j_K^2-j_{K+1}j_{K-1})+Pj_K(j_{K-1}-j_{K+1})+\frac{s\,j_K^2}{z}=0\qquad(K\ge1).$$

For $K=0$ only $A$ exists. It is the singlet, $X=-1$, and

$$c\,j_1(z)=(P+s)\,j_0(z).$$

Each level has degeneracy $2K+1$.

### Rotation to imaginary energy

Let $G(z)$ be the product of the $P=+$ and $P=-$ conditions in one sector. Its positive zeros are the positive levels, and the positive zeros of $G(-z)$ are the negative levels in magnitude. Thus

$$\eta_K(t)=\frac{2K+1}{2\pi i}\oint e^{-tz}\,d\ln\frac{G(z)}{G(-z)},$$

with the contour counterclockwise around the positive axis. The ratio is regular at $z=0$, because the powers of $z$ cancel. Away from the real axis it tends to a constant at large $|z|$, with corrections in powers of $1/z$. Near the real axis the arc passes between zeros, where $e^{-tz}$ suppresses it. The arc therefore drops out and the imaginary axis remains, traversed downwards.

Since $G$ is real for real argument, $\ln[G(iy)/G(-iy)]=2i\Phi_K(y)$, where $\Phi_K=\arg G(iy)$. The two halves of the axis give $-2i\int e^{\mp ity}\Phi_K'\,dy$, and hence

$$\eta_K(t)=-\frac2\pi(2K+1)\int_0^\infty\cos(ty)\,\Phi_K'(y)\,dy .$$

### The sector $K=0$

Here $j_1(iy)/j_0(iy)=iw$, with $w=\coth y-1/y$ rising from 0 to 1. Then

$$\frac{G}{j_0^2}=(icw-s)^2-1=-c\left[c(1+w^2)+2isw\right].$$

Apart from a constant, $\Phi_0=\arctan\left[\tan\theta\,\dfrac{2w}{1+w^2}\right]$, which runs from 0 to $\theta$. Therefore $\eta_0(0^+)=-2\theta/\pi$.

### The sectors $K\ge1$, one at a time

Put $\nu=K+\frac12$ and $S=I_\nu'(y)/I_\nu(y)$, with $I_\nu$ the modified Bessel function. From $I_{\nu\mp1}=I_\nu'\pm(\nu/y)I_\nu$,

$$\frac{j_{K-1}}{j_K}=-i\left(S+\frac\nu y\right),\qquad \frac{j_{K+1}}{j_K}=i\left(S-\frac\nu y\right)\qquad(z=iy).$$

With $A_\nu=1+\nu^2/y^2-S^2$, the level condition becomes $F_P/j_K^2=cA_\nu-is/y-2iPS$. The product over $P$ is

$$\left(cA_\nu-\frac{is}y\right)^2+4S^2=4S^2+c^2A_\nu^2-\frac{s^2}{y^2}-\frac{2icsA_\nu}{y}.$$

Because $I_{\nu+1}>0$, we have $S>\nu/y\ge\frac3{2y}$, so the real part is positive and

$$\Phi_K=-\arctan\frac{2csA_\nu/y}{4S^2+c^2A_\nu^2-s^2/y^2}.$$

For small $y$, $S\approx\nu/y+y/(2\nu+2)$, so $A_\nu\to1/(\nu+1)$ and $\Phi_K\propto y$. For large $y$, $S\approx1-1/(2y)$, so $A_\nu\approx1/y$ and $\Phi_K\approx-cs/(2y^2)$. The phase vanishes at both ends. Every single sector with $K\ge1$ has $\eta_K(0^+)=0$.

### The sectors $K\ge1$ together

Integration by parts gives

$$\eta_K(t)=-\frac2\pi\,2\nu\,t\int_0^\infty\sin(ty)\,\Phi_K(y)\,dy .$$

As $t\to0$, sectors with $\nu$ up to about $1/t$ contribute, so $\Phi_K$ is needed at large $\nu$ with $x=y/\nu$ fixed. The Bessel equation for $I_\nu$ is equivalent to $S'+S^2+S/y=1+\nu^2/y^2$, that is,

$$A_\nu=S'+\frac Sy=\frac1y\frac{d(yS)}{dy}.$$

To leading order $S=\sqrt{1+x^2}/x$ and $yS=\nu\sqrt{1+x^2}$, so $A_\nu=1/(\nu\sqrt{1+x^2})$. In the phase, $4S^2$ dominates the denominator:

$$\Phi_K\approx-\frac{2cs}{\nu x}\,\frac1{\nu\sqrt{1+x^2}}\,\frac{x^2}{4(1+x^2)}=-\frac{cs}{2\nu^2}\,\frac{x}{(1+x^2)^{3/2}} .$$

With $\tau=t\nu$ and $dy=\nu\,dx$, the sum is

$$\sum_{K\ge1}\eta_K(t)\approx\frac{2cs}\pi\sum_{\nu}t\,h(t\nu),\qquad h(\tau)=\int_0^\infty\frac{x\sin\tau x}{(1+x^2)^{3/2}}\,dx .$$

One integration by parts gives $h=\tau\int_0^\infty\cos(\tau x)(1+x^2)^{-1/2}dx=\tau\,\mathrm K_0(\tau)$, with $\mathrm K_0$ the modified Bessel function of the second kind. Successive values of $\tau$ differ by $t$, so the sum tends to an integral. With $\mathrm K_0(\tau)=\int_0^\infty e^{-\tau\cosh u}du$,

$$\int_0^\infty\tau\,\mathrm K_0(\tau)\,d\tau=\int_0^\infty\frac{du}{\cosh^2u}=1 .$$

The next order of the same equation gives $yS=\nu\sqrt{1+x^2}-\dfrac{x^2}{2(1+x^2)}+O(1/\nu)$. Since $yA_\nu=d(yS)/dy$, the remainder of the phase is $r_\nu\approx-\dfrac{cs}{2\nu^3}\,\dfrac{x(x^2-1)}{(1+x^2)^3}$. It is $O(\nu^{-3})$ and falls as $x^{-3}$, so it and its $x$-derivatives are integrable over $x$. This uses the standard property that the large-order Bessel expansion is uniform and may be differentiated.

- For $\nu<1/t$, bounding the sine by 1 gives a contribution of order $\nu\,t\,\nu\,\nu^{-3}=t/\nu$ per sector, and $t\ln(1/t)$ in all.
- For $\nu>1/t$, two integrations by parts, with $r_\nu(0)=0$, replace $t\int\sin(ty)\,r_\nu dy$ by $-t^{-1}\int\sin(ty)\,r_\nu''dy$, of order $t^{-1}\nu^{-4}$. With the factor $2\nu$, the sum is of order $t$.

Both vanish, and $\sum_{K\ge1}\eta_K\to(2/\pi)\sin\theta\cos\theta$. Adding $K=0$,

$$\eta(0^+)=-\frac2\pi(\theta-\sin\theta\cos\theta),\qquad B_{\rm vac}=\frac{\theta-\sin\theta\cos\theta}{\pi}.$$

For small $\theta$ the linear terms of the two parts cancel, and $B_{\rm vac}\approx2\theta^3/(3\pi)$. At $\theta=\pm\pi/2$ and $P=-s$, the second form of the $K=0$ condition, $(P-s)j_1=c\,j_0$, reduces to $j_1(z)=0$, which has a solution at $E=0$; the sign of that level is undefined, and the formula stops there.

### The exterior charge

For the exterior Hamiltonian, $\beta$ anticommutes with $\boldsymbol\alpha$, while $U_5$ commutes with it. Hence

$$H^2=p^2+M^2+V,\qquad V=iM\gamma_i\,\partial_iU_5 .$$

The vacuum density is $\rho=-\frac12\mathrm{tr}\langle\mathbf r|\mathrm{sign}H|\mathbf r\rangle$, with $\mathrm{sign}H=\frac1\pi\int d\omega\,H/(H^2+\omega^2)$. Expand in gradients up to third order. A nonzero trace needs an even number of factors $\beta$, which leaves these terms:

- $\boldsymbol\alpha\cdot\mathbf p$ alone, and $\beta MU_5$ with one $V$: each has one spin matrix and zero trace.
- $\boldsymbol\alpha\cdot\mathbf p$ with two $V$: at second order it is odd in momentum. At third order the spin trace gives $\epsilon_{lij}$, contracted with a second derivative such as $\partial_l\partial_iU$, and vanishes.
- $\beta MU_5$ with three $V$: this survives, with the sign $(-1)^3$ of the third-order expansion.

The density has the dimension of three gradients, so each further gradient comes with a factor $1/M$. For a smooth profile and large $M$ the higher orders are therefore dropped.

Define $L_i=U^\dagger\partial_iU$. Moving the factors $\beta$ together uses $\beta U_5\beta=U_5^\dagger$, $\beta\alpha_j\beta=-\alpha_j$ and $\partial_jU^\dagger=-L_jU^\dagger$. The two minus signs cancel, leaving $\alpha_i\alpha_j\alpha_k$ times the product $L_iL_jL_k$ formed with $U_5$. The spin trace of $\alpha_i\alpha_j\alpha_k$ is $2i\epsilon_{ijk}\gamma_5$. The two chiralities contribute equally, because $U\to U^\dagger$ and $\gamma_5$ both change sign. Therefore

$$\mathrm{tr}[\beta MU_5V^3]=M(iM)^3\,(4i)\,T=4M^4T,\qquad T=\epsilon_{ijk}\mathrm{tr}(L_iL_jL_k).$$

At a point with $\mathbf n$ along $z$, $L_z=iF'\tau_z$, and $L_{x,y}=e^{-iF\tau_z}\,i\sin F\,\tau_{x,y}/r$. Since $\tau_xe^{-iF\tau_z}=e^{iF\tau_z}\tau_x$, the exponentials cancel in $L_xL_y$, and $[L_x,L_y]=-2i\tau_z\sin^2F/r^2$. Then

$$T=3\,\mathrm{tr}(L_z[L_x,L_y])=\frac{12F'\sin^2F}{r^2}.$$

The frequency and momentum integrals combine into $\int d^4q\,(q^2+M^2)^{-4}=\pi^2/(6M^4)$. Collecting factors,

$$\rho=\frac1{2\pi}\,\frac1{(2\pi)^3}\,\frac{\pi^2}{6M^4}\,4M^4T=\frac{T}{24\pi^2}=\frac{F'\sin^2F}{2\pi^2r^2}.$$

This is the winding density of the map into SU(2), with its sign fixed by the quarks. Its integral depends on the end values of $F$ alone:

$$B_{\rm ext}=\frac2\pi\int_R^\infty F'\sin^2F\,dr=\frac1\pi\left[F-\sin F\cos F\right]_{\theta}^{0}=-\frac{\theta-\sin\theta\cos\theta}\pi .$$

Hence $B_{\rm vac}+B_{\rm ext}=0$ for $|\theta|<\pi/2$. Filling one positive level with a quark of each colour makes the total 1. Replacing $F$ by $-F$ outside, and with it $\theta$ by $-\theta$ in the boundary condition, reverses both fractional charges.

### Numbers for $\theta=-1$

The two parts of the bag charge are $\theta/\pi=-0.3183$ and $-\sin\theta\cos\theta/\pi=+0.1447$, so $B_{\rm vac}=-0.3183+0.1447=-0.1736$. Direct sums over the levels, extrapolated to $t=0$, give $-0.3181$, $0.1445$ and $-0.1736$. The exterior charge, integrated from the Dirac trace for $F=\theta(R/r)^2$, is $+0.1736$.

The lowest positive level with $K=0$, $P=+$ lies at $0.838\,\hbar c/R$, which is 165 MeV for $R=1$ fm. With it filled, the total is $-0.1736+0.1736+1=1$.

The numerical check tests the level condition against explicit eight-component spinors, and the contour formula against level sums in three sectors.

## Variation 1: beyond the level crossing

**Question.** What is the total for $-3\pi/2<\theta<-\pi/2$, with all negative levels filled and no others?

**Solution.** Replacing $\theta$ by $\theta+\pi$ and $P$ by $-P$ changes the overall sign of each level condition, so the spectrum has period $\pi$. The earlier result applies at $\theta+\pi$, where $\sin\theta\cos\theta$ is unchanged:

$$B_{\rm vac}=\frac{\theta+\pi-\sin\theta\cos\theta}{\pi}.$$

The exterior integral has no such periodicity and keeps its form, so the sum is 1. The unit comes from the $K=0$, $P=+$ level. Its condition is $j_1/j_0=(1+s)/c=\tan(\pi/4+\theta/2)$. Near $z=0$ the left side is $z/3$, so the level passes from positive to negative energy as $\theta$ decreases through $-\pi/2$.

At $\theta=-2.2$ this level is at $-0.920\,\hbar c/R$. The bag has $0.2997-0.1515=0.1483$ (from unrounded terms), the exterior $0.8517$, and the total is 1. The quark that was valence at $\theta=-1$ now belongs to the filled sea.

## Variation 2: a cutoff in grand spin

**Question.** Suppose the sum is restricted to $K\le K_{\max}$, $t\to0$ is taken, and then $K_{\max}\to\infty$. What becomes of the integer?

**Solution.** Each sector with $K\ge1$ now gives zero, and the bag charge is $\theta/\pi$. The total is

$$\frac\theta\pi-\frac{\theta-\sin\theta\cos\theta}\pi=\frac{\sin\theta\cos\theta}\pi ,$$

which is $-0.1447$ at $\theta=-1$. The missing part comes from sectors with $K$ of order $1/t$, which a fixed $K_{\max}$ removes before the limit. The smooth factor $e^{-t|E|}$ treats all sectors at the same energy alike and retains them.

## Computed values

```
chiral angle theta: -1.0 rad
bag radius: 1.0 fm
largest |E| kept: 90 hbar c/R
spinor test, levels checked: 27
  largest defect on a level: 1.9e-08
  smallest defect 0.05 hbar c/R off a level: 1.4e-02
sector eta at t = 0.25 R/(hbar c):
  K=0: level sum 0.605338, contour 0.605338
  K=1: level sum -0.035180, contour -0.035180
  K=4: level sum -0.028422, contour -0.028422
all-sector eta(t) from levels, theta = -1.0:
  t = 0.25: 0.33881
  t = 0.50: 0.31960
  t = 0.90: 0.27679
uniform phase, largest relative error at K=80: 0.0098
sine transform at tau=0.7: 0.462364
integral of tau K0(tau): 1.000000
baryon numbers at theta = -1.0 rad:
  reduced angle: -1.00000 rad
  K=0, extrapolated: -0.3181; formula: -0.31831
  K=1 alone, extrapolated: 0.0016
  K>=1, extrapolated: 0.1445; formula: 0.14472
  bag vacuum, extrapolated: -0.1736; formula: -0.17359
  exterior, Dirac trace: 0.17359; formula: 0.17359
  vacuum + exterior, numerical: -0.0000
baryon numbers at theta = -2.2 rad:
  reduced angle: 0.94159 rad
  K=0, extrapolated: 0.2995; formula: 0.29972
  K=1 alone, extrapolated: -0.0017
  K>=1, extrapolated: -0.1512; formula: -0.15145
  bag vacuum, extrapolated: 0.1483; formula: 0.14827
  exterior, Dirac trace: 0.85173; formula: 0.85173
  vacuum + exterior, numerical: 1.0000
with filled valence level at theta=-1.0: 1.0000
valence level at theta=-1.0: 0.83815 hbar c/R
  the same for the chosen radius: 165.39 MeV
same level at theta=-2.2: -0.91978 hbar c/R
```
